\section*{The Constrained-DFT Lagrangian as a Function of Its Multiplier}

\section{The function of the multiplier}

Q: In constrained DFT one adds a multiplier times a constraint to the energy and then searches for the multiplier. A Lagrangian is usually stationary at a saddle. Why should I expect the search to be well behaved?

A: Because one of the two searches can be done first. Let $P$ be the density matrix of a closed-shell determinant in a finite basis of real functions, $\rho$ its density, and $w(\mathbf r)$ a fixed weight function that does not depend on $\rho$. Define
\begin{align}
N_w[P]&=\int w(\mathbf r)\rho(\mathbf r)\,d\mathbf r,\\
L(P,V)&=E[P]+V\left(N_w[P]-N_c\right),\\
W(V)&=\min_P L(P,V).
\end{align}
Here $E$ is the Kohn--Sham energy for a given approximate functional and $N_c$ is the target. With this sign, the electrons feel the extra potential $+Vw$, so a negative $V$ draws them into the region where $w$ is large. Atomic units are used. What remains is a function of one number, and its shape decides how the search behaves.

Q: Does the minimum exist at all?

A: Yes. In an orthonormal basis $P/2$ is a projector of fixed trace. Such matrices form a closed and bounded set, and I assume that $E$ is continuous on it. A continuous function on such a set attains its minimum.

Q: Then what is the shape? Approximate exchange-correlation functionals are not convex in the density, so I doubt that anything general can be said.

A: Convexity of $E$ is not needed. For fixed $P$, $L$ is a straight line in $V$. Take $V_\lambda=(1-\lambda)V_1+\lambda V_2$ with $0\le\lambda\le1$. For every $P$,
\begin{align}
L(P,V_\lambda)&=(1-\lambda)L(P,V_1)+\lambda L(P,V_2)\nonumber\\
&\ge(1-\lambda)W(V_1)+\lambda W(V_2),
\end{align}
since each $L$ is at least the corresponding minimum. The right side does not depend on $P$, so the inequality survives minimization of the left side:
\begin{equation}
W(V_\lambda)\ge(1-\lambda)W(V_1)+\lambda W(V_2).
\end{equation}
This is concavity. The proof uses the global minimum at each $V$, a condition that will matter later.

\section{The slope}

Q: To differentiate $W$ you must differentiate the minimizing orbitals too. Where does their contribution go?

A: One can avoid differentiating them. Let $P_1,P_2$ be minimizers at $V_1,V_2$, and $N_1,N_2$ their values of $N_w$. Using $P_1$ as a trial state at $V_2$ gives
\begin{equation}
W(V_2)\le L(P_1,V_2)=W(V_1)+(V_2-V_1)(N_1-N_c).
\end{equation}
Exchanging the labels gives $W(V_1)\le W(V_2)+(V_1-V_2)(N_2-N_c)$. Together,
\begin{equation}
(V_2-V_1)(N_2-N_c)\le W(V_2)-W(V_1)\le(V_2-V_1)(N_1-N_c).
\label{sandwich}
\end{equation}
Comparing the outer members gives $(V_2-V_1)(N_2-N_1)\le0$: raising the potential in the weighted region never raises its population.

Now divide by $V_2-V_1>0$:
\begin{equation}
N_2-N_c\le\frac{W(V_2)-W(V_1)}{V_2-V_1}\le N_1-N_c.
\end{equation}
Let $V_2\to V_1$. The matrices $P_2$ lie in a closed bounded set, so they have limit points, and by continuity each limit point is a minimizer at $V_1$. If all minimizers there share one value $N_w(V_1)$, then $N_2\to N_w(V_1)$. For $V_2<V_1$ the two inequalities reverse and the limit is the same. Hence
\begin{equation}
W'(V)=N_w(V)-N_c,
\label{slope}
\end{equation}
which is the constraint violation.

Q: And if two minimizers have different populations?

A: Then $W$ has a kink. For $V_2>V_1$, monotonicity gives $N_2\le N_1$ for every choice of minimizer at $V_1$, so the limit of $N_2$ is the smallest of their populations. The right slope is that smallest value minus $N_c$. By the mirrored argument, the left slope is the largest value minus $N_c$.

Q: Suppose I find $V^*$ with $W'(V^*)=0$. Have I solved the constrained problem, or merely found some state with the right population?

A: You have solved it. The minimizer $P^*$ satisfies $N_w=N_c$, so $W(V^*)=E[P^*]$. Any other $P$ with $N_w[P]=N_c$ obeys
\begin{equation}
E[P]=L(P,V^*)\ge W(V^*)=E[P^*].
\end{equation}
By concavity, a point of zero slope is a maximum of $W$. When such a point exists, the constrained state is therefore found by minimizing over orbitals and maximizing over $V$.

\section{The curvature}

Q: For the second derivative the orbitals must respond. Can you show the factors?

A: Start from a stationary state at $V$, with occupied orbitals $i,j$, virtual orbitals $a,b$ and orbital energies $\varepsilon$ that include $Vw$. Assume that the functional is twice continuously differentiable. Change $V$ by $\delta V$ and rotate the orbitals:
\begin{equation}
\delta\phi_i=\sum_aU_{ai}\phi_a-\frac12\sum_j(U^TU)_{ji}\phi_j+O(U^3).
\end{equation}
The second term preserves orthonormality to second order. With two electrons per orbital, $\rho=2\sum_i\phi_i^2$, and its first-order change is
\begin{equation}
\rho_1=4\sum_{ai}U_{ai}\phi_a\phi_i .
\label{rho1}
\end{equation}
One factor of 2 is spin; the other comes from $\delta(\phi_i^2)=2\phi_i\delta\phi_i$. The second-order change of the density matrix is
\begin{equation}
P_2=2\sum_{iab}U_{ai}U_{bi}\,\phi_a\phi_b-2\sum_{ij}(U^TU)_{ij}\,\phi_i\phi_j .
\end{equation}
The Kohn--Sham Hamiltonian $F$ is diagonal in these orbitals, so
\begin{equation}
\mathrm{Tr}\,FP_2=2\sum_{ai}(\varepsilon_a-\varepsilon_i)U_{ai}^2 .
\end{equation}
The density change also alters the Hartree-exchange-correlation potential. With $f$ the second functional derivative of that energy,
\begin{align}
\frac12\iint\rho_1f\rho_1&=8\sum_{ai,bj}U_{ai}(ai|f|bj)U_{bj}\nonumber\\
&=2\,U\cdot K\cdot U,\qquad K_{ai,bj}=4(ai|f|bj).
\end{align}
The term linear in $U$ without $\delta V$ vanishes, because $F_{ai}=0$ at a stationary state. The new potential contributes $\delta V\int w\rho_1=4\,\delta V\,w\cdot U$, where $w_{ai}=\langle a|w|i\rangle$. Its product with $P_2$ is of third order, since $U$ will be proportional to $\delta V$. Thus
\begin{equation}
L=L_0+\delta V(N_w-N_c)+4\,\delta V\,w\cdot U+2\,U\cdot M\cdot U+o(\delta V^2),
\label{quad}
\end{equation}
with $M_{ai,bj}=(\varepsilon_a-\varepsilon_i)\delta_{ab}\delta_{ij}+K_{ai,bj}$. Setting the derivative with respect to $U$ to zero,
\begin{equation}
4\,\delta V\,w+4MU=0\quad\Rightarrow\quad U=-\delta V\,M^{-1}w .
\label{cp}
\end{equation}
This requires $M$ to be nonsingular, which also makes the stationary state continue smoothly with $V$. Substitution in (\ref{quad}) gives the second-order part
\begin{equation}
(-4+2)\,\delta V^2\,w\cdot M^{-1}w=\frac12\delta V^2\,W'',
\end{equation}
and therefore
\begin{equation}
W''=-4\,w\cdot M^{-1}\cdot w .
\label{curv}
\end{equation}
The population gives the same answer: $dN_w/dV=4w\cdot U/\delta V=-4w\cdot M^{-1}w$.

Q: You promised me nothing about response functions, but this looks like one. Which one is it?

A: Write (\ref{cp}) row by row. By (\ref{rho1}), $KU$ is the matrix element of the induced potential $f\rho_1$, so
\begin{equation}
(\varepsilon_a-\varepsilon_i)U_{ai}=-\langle a|\delta V\,w+f\rho_1|i\rangle .
\end{equation}
Divide by the gap and insert the result in (\ref{rho1}):
\begin{align}
\rho_1&=\chi_0(\delta V\,w+f\rho_1),\\
\chi_0(\mathbf r,\mathbf r')&=-4\sum_{ai}\frac{\phi_a(\mathbf r)\phi_i(\mathbf r)\phi_a(\mathbf r')\phi_i(\mathbf r')}{\varepsilon_a-\varepsilon_i}.
\end{align}
Define $\chi$ by $\rho_1=\chi\,\delta V\,w$. Then $\chi=\chi_0+\chi_0f\chi$, the self-consistent response to an external potential, and
\begin{equation}
W''=\iint w(\mathbf r)\chi(\mathbf r,\mathbf r')w(\mathbf r')\,d\mathbf r\,d\mathbf r'.
\end{equation}

Q: I have seen the second derivative written as a sum over orbital pairs with bare gaps. Is that wrong?

A: It belongs to a different function. Freeze the Hartree-exchange-correlation potential, and let $\varepsilon_i(V)$ be the lowest levels of the frozen Hamiltonian plus $Vw$. The function
\begin{equation}
G(V)=2\sum_i\varepsilon_i(V)-VN_c
\end{equation}
is again a minimum over determinants of straight lines in $V$, hence concave. Nothing is induced, so $K=0$ and
\begin{equation}
G''=-4\sum_{ai}\frac{w_{ai}^2}{\varepsilon_a-\varepsilon_i}=\iint w\chi_0w .
\label{bare}
\end{equation}
If $V$ is adjusted inside each self-consistency cycle at frozen potential, (\ref{bare}) is the correct Newton slope for that inner search. If each trial $V$ is followed by a full self-consistent solution, the slope is (\ref{curv}).

Q: When is the curvature strictly negative?

A: When $M$ is positive definite and some $w_{ai}$ is nonzero. The exception $w_{ai}=0$ for all pairs occurs, for instance, for $w=1$: the orbitals are orthogonal, $N_w$ is the fixed electron number, and $V$ can do nothing. Where $W''<0$ at the maximum, the maximizing $V$ is unique.

\section{A molecule}

Q: I would like to see this survive an actual self-consistent calculation.

A: Take LiH at a chosen bond length of 3.0 bohr, in the local density approximation with Slater exchange and VWN correlation, the 6-31G basis and a coarse grid of 7560 points. The weight is the Becke cell function of Li with equal cell sizes. The functional and the basis limit the accuracy as a description of the molecule, and the population depends on the choice of cell. A grid of 43200 points leaves the population, the curvatures and the charging cost essentially unchanged, but the basis is not converged: with aug-cc-pVTZ the unconstrained Li population moves from 2.393 to 2.383 and $W''(0)$ from $-1.075$ to $-1.20$ hartree$^{-1}$. The digits below belong to the 6-31G model. The derivative relations hold within the model all the same.

Without a constraint the Li cell holds 2.393 electrons. I ask for 0.1 more, so $N_c=2.493$. Separate self-consistent runs give, in atomic units:
\begin{center}
\begin{tabular}{rrrr}
$V$ & $W$ & $N_w-N_c$ & $W''$\\
$-0.10$ & $-7.90708$ & $0.0539$ & $-1.993$\\
$-0.05$ & $-7.90671$ & $-0.0353$ & $-1.540$\\
$0.00$ & $-7.91019$ & $-0.1000$ & $-1.075$\\
$0.05$ & $-7.91640$ & $-0.1461$ & $-0.794$\\
$0.10$ & $-7.92462$ & $-0.1812$ & $-0.624$
\end{tabular}
\end{center}
Check (\ref{sandwich}) between $V=0$ and $0.05$. The change of $W$ is $-0.00621$. The lower bound is $0.05\times(-0.1461)=-0.00730$ and the upper bound is $0.05\times(-0.1000)=-0.00500$. The numerical check tests this inequality for all pairs in the table.

Q: And the curvature? A sign error or a lost factor of 2 could still hide there.

A: At $V=0$, finite differences of the self-consistent populations give $-1.0750$ hartree$^{-1}$, and (\ref{curv}) gives the same to these digits. The bare sum (\ref{bare}) is $-1.717$ hartree$^{-1}$, in agreement with differences of the frozen-potential levels. The ratio $W''/G''$ is $0.626$: at $V=0$ the induced potential reduces the response by 37\% of its bare value. The fraction depends on $V$; at the constrained solution below it is 53\%. It also depends on the basis: with aug-cc-pVTZ the two values are about 31\% and 49\%.

Q: Does this difference matter for finding $V$?

A: Yes. Let $e_k=N_w(V_k)-N_c$, and update with some slope $s$: $V_{k+1}=V_k-e_k/s$. To first order in the error,
\begin{equation}
e_{k+1}=e_k+W''(V_{k+1}-V_k)=\left(1-\frac{W''}{s}\right)e_k .
\end{equation}
For $s=W''$ the linear error vanishes, which is Newton's method. For $s=G''$ the factor is $1-W''/G''$, and the iteration converges locally if $0<W''/G''<2$. At the LiH solution this factor is predicted to be 0.526; the last two steps of the bare-slope search give 0.525, and 0.526 when the self-consistency is converged more tightly. From $V=0$ that search needs 17 steps to bring the violation below $10^{-6}$ electron, against 4 with the self-consistent slope.

Q: Was Newton's method smooth from the start?

A: It overshot. The first step is $V=-0.1000/1.075=-0.093$, and the violation changes from $-0.10$ to $+0.04$. The table shows why: the response grows in magnitude toward negative $V$, so the slope at $V=0$ underestimates the change in population. Concavity fixes the direction of the step, but it does not guarantee that a full Newton step is short enough; a step limit or line search is a sensible safeguard. The later violations are $1.7\times10^{-3}$, $4.7\times10^{-6}$ and $1.2\times10^{-8}$. The last is larger than quadratic convergence would suggest. The preceding step has $e_{k+1}/e_k^2\approx1.6$, which would predict about $4\times10^{-11}$. The excess is residual error of the self-consistent solutions: with a tighter convergence threshold the last violation falls to $3\times10^{-11}$, as predicted.

Q: What does the multiplier mean physically once it has been found?

A: It is the price of moving charge. From the definition of $L$ and (\ref{slope}), the energy without the constraint term is $E=W-VW'$. Along the smooth branch,
\begin{equation}
\frac{dE}{dV}=W'-W'-VW''=-VW'',\qquad \frac{dN_w}{dV}=W'',
\end{equation}
so $dE/dN_w=-V$ where $W''\ne0$. For a small shift $\Delta N$ from the unconstrained state, $V\simeq\Delta N/W''(0)$, and integrating $-VW''$ from zero gives
\begin{equation}
\Delta E\simeq-\frac12V^2W''(0)=\frac{(\Delta N)^2}{2|W''(0)|}.
\end{equation}
A region that responds strongly is cheap to charge. Here the estimate is $0.01/(2\times1.075)=0.00465$ hartree. The computed cost is $0.00387$ hartree, or 0.105 eV, at $V^*=-0.0714$ hartree, or $-1.94$ eV. With aug-cc-pVTZ these become 0.097 eV and $-1.80$ eV, shifts of 7 to 8\%. In the 6-31G basis the estimate is 20\% above the computed cost. The growing response is again the reason: $|V|$ rises more slowly with the transferred charge than the linear law assumes, and ends at 0.071 instead of 0.093 hartree.

\section{Stationary states that are not minima}

Q: A self-consistent program finds stationary states. Your concavity proof used global minima. Can the difference change the sign of $W''$?

A: It can. Equation (\ref{curv}) needs stationarity and a nonsingular $M$, but its sign needs more. If $M$ has a negative eigenvalue and $w$ has enough weight along that direction, the result is positive.

A mean-field Hubbard dimer shows this, with hopping $t>0$, repulsion $U>0$ (now a number, not a rotation), and one electron of each spin. The two spins may now have different orbitals. Let the populations of site 1 be $n_\uparrow=(1+a)/2$ and $n_\downarrow=(1+b)/2$; those of site 2 are $(1-a)/2$ and $(1-b)/2$. With the sign of the orbitals chosen to lower the hopping energy,
\begin{equation}
E=-t\left(\sqrt{1-a^2}+\sqrt{1-b^2}\right)+\frac U2(1+ab).
\end{equation}
The last term is $U$ times $[(1+a)(1+b)+(1-a)(1-b)]/4$. Constrain the spin of site 1, $m=n_\uparrow-n_\downarrow=(a-b)/2$, to zero. With $s=(a+b)/2$ we have $a^2+b^2=2(s^2+m^2)$ and $ab=s^2-m^2$. Near the symmetric state,
\begin{equation}
L\simeq-2t+\frac U2+\left(t+\frac U2\right)s^2+\left(t-\frac U2\right)m^2+Vm .
\end{equation}
Stationarity gives $s=0$ and $m=-V/(2t-U)$, so on this branch
\begin{equation}
W''=\frac{dm}{dV}=-\frac1{2t-U}.
\end{equation}
For $t=1$ it is $-1$ at $U=1$ and $+1$ at $U=3$. Solving the self-consistency equations numerically gives the same values. Beyond $U=2t$ the symmetric state is a saddle, and its stationary value is convex in $V$.

Q: Then the theorem fails for $U>2t$?

A: No, the true $W$ remains concave, but it follows other states. Put $x=\sqrt{1-a^2}$ and $y=\sqrt{1-b^2}$. Since $ab\ge-|a||b|\ge-(a^2+b^2)/2$, and $a^2+b^2=2-x^2-y^2$,
\begin{equation}
E\ge\left(-tx+\frac U4x^2\right)+\left(-ty+\frac U4y^2\right)\ge-\frac{2t^2}{U}.
\end{equation}
Equality holds for $x=y=2t/U$ and $a=-b$. At $V=0$ there are thus two minimizers, with $m=\pm\sqrt{1-4t^2/U^2}$. By the kink rule, the left slope of $W$ is the positive value and the right slope the negative one. For $U=3$, in units of $t$, these are $\pm0.745$.

Q: So where is the state with $m=0$ that I asked for?

A: No multiplier produces it as a global minimum. The slopes change sign at $V=0$, so the maximum of $W$ is there, with value $-2t^2/U=-0.667$. The constraint $m=0$ means $a=b$, for which the energy $-2t\sqrt{1-a^2}+(U/2)(1+a^2)$ is lowest at $a=0$. The constrained energy is therefore $-2t+U/2=-0.500$. The difference is a duality gap,
\begin{equation}
-2t+\frac U2+\frac{2t^2}{U}=\frac{(U-2t)^2}{2U}=0.167 .
\end{equation}
As $V$ crosses zero, the global minimizer jumps from one spin-polarized state to the other, and $N_w-N_c$ changes sign without passing through zero. A search that finds only local minima can stay on one state past $V=0$ and jump later. Changing the root finder does not cure that.

Q: How do I know that LiH was not in the same trouble?

A: The lowest eigenvalue of $M$ is positive at all five tabulated $V$; the smallest is 0.108 hartree. These states are therefore local minima against real closed-shell rotations. That does not exclude a lower state elsewhere or an instability toward spin polarization. Within the closed-shell model, a violation of the pairwise inequality (\ref{sandwich}) would have exposed a state that is not the global minimum. Passing it proves little, however: along one smooth branch with positive definite $M$ we have $W''\le0$, and the inequality holds automatically, even if a lower state exists elsewhere.

\section*{Computed results}
\begin{verbatim}
LiH bond length = 3.0 bohr, grid points = 7560
unconstrained energy = -7.910189 hartree
unconstrained Li population = 2.392806 electrons
target N_c = 2.492806 electrons
V (hartree), W (hartree), N_w - N_c, W'' (1/hartree), lowest M (hartree)
   -0.10    -7.907078   0.053906   -1.9930   0.1121
   -0.05    -7.906708  -0.035308   -1.5402   0.1084
    0.00    -7.910189  -0.100000   -1.0750   0.1275
    0.05    -7.916399  -0.146094   -0.7941   0.1515
    0.10    -7.924618  -0.181221   -0.6237   0.1770
finite-difference step in V = 0.005 hartree
V = 0.00: W' differences -0.100000, N_w - N_c -0.100000
V = 0.00: W'' differences -1.07496, response -1.07497 1/hartree
V = 0.00: dE/dN_w from differences = -0.00000 hartree
V = 0.05: W' differences -0.146094, N_w - N_c -0.146094
V = 0.05: W'' differences -0.79413, response -0.79414 1/hartree
V = 0.05: dE/dN_w from differences = -0.05000 hartree
frozen potential, V = 0: G'' differences -1.71666, bare sum -1.71666 1/hartree
ratio W''/G'' at V = 0 = 0.6262
self-consistent slope, N_w - N_c per step: -1.0e-01 4.0e-02 1.7e-03 4.7e-06 1.2e-08
steps after the first run: self-consistent slope 4, bare slope 17
bare slope, error factor per step: observed 0.5245, predicted 0.5263
maximising V = -0.071385 hartree = -1.9425 eV
W at maximum = -7.906323 hartree, W'' there = -1.7590 1/hartree
energy cost = 0.003866 hartree = 0.1052 eV
quadratic estimate of the cost = 0.004651 hartree
Hubbard dimer, energies in units of t
U = 1: W'' on the symmetric branch = -1.0000
U = 3: W'' on the symmetric branch = 1.0000
U = 3: slopes of W at V = 0: left 0.745, right -0.745, formula 0.745
U = 3: maximum of W = -0.6667, constrained energy = -0.5000
U = 3: duality gap = 0.1667
\end{verbatim}
